# Electron Affinities and the Interface Dipole: Comment on a Band-Alignment Argument: verification in Python

```python
"""
Result under test: with x running from semiconductor A to semiconductor B,
    Ec(B) - Ec(A) = chi_A - chi_B + D,
    Ev(B) - Ev(A) = (chi_A + Eg_A) - (chi_B + Eg_B) + D,
    D = (e^2/eps0) * integral x * delta_n(x) dx.
chi: electron affinity of a free surface; Eg: band gap; Ec, Ev: band edges;
delta_n: electron density of the junction minus that of the two free surfaces.
D is an electron-energy step, positive when electrons move towards B.

The microscopic test uses dimerized chains, one per surface cell, with
self-consistent planar Hartree electrostatics. Energies are in eV and
lengths in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq, minimize_scalar

e = const.e
eps0 = const.epsilon_0
E_OVER_EPS0 = e / eps0 * 1e9          # V nm

# ---------- Microscopic model: two solids and their junction ----------
CELLS = 50
SITES = 2 * CELLS
SPACING = 0.15                      # nm between atomic planes
AREA = 0.16                         # nm^2 per chain
STIFFNESS = E_OVER_EPS0 * SPACING / AREA   # eV of potential step per electron moved one plane
MID_A, STRONG_A, WEAK_A = -5.0, 2.4, 1.4
MID_B, STRONG_B, WEAK_B = -5.8, 2.0, 1.0
SURFACE_SHIFT = 0.6                 # eV on the end atom of a treated surface


def make_chain(mid, strong, weak, left_shift=0.0, right_shift=0.0):
    onsite = np.full(SITES, mid)
    onsite[0] += left_shift
    onsite[-1] += right_shift
    hopping = np.array([strong if i % 2 == 0 else weak
                        for i in range(SITES - 1)])
    return onsite, hopping


def solve_hartree(onsite, hopping):
    """Newton solution; every ion carries charge +1, two spins per level."""
    size = len(onsite)
    position = np.arange(size) - (size - 1) / 2
    kernel = -0.5 * STIFFNESS * np.abs(position[:, None] - position[None, :])
    bare = np.diag(onsite) - np.diag(hopping, 1) - np.diag(hopping, -1)
    potential = np.zeros(size)
    half = size // 2
    for _ in range(40):
        hamiltonian = bare + np.diag(potential)
        levels, states = np.linalg.eigh(hamiltonian)
        filled, empty = states[:, :half], states[:, half:]
        density = 2 * np.sum(filled**2, axis=1)
        residual = potential - kernel @ (density - 1)
        if np.max(np.abs(residual)) < 1e-8:
            break
        pairs = (filled[:, :, None] * empty[:, None, :]).reshape(size, -1)
        denominators = (levels[:half, None] - levels[None, half:]).ravel()
        response = 4 * (pairs / denominators) @ pairs.T
        potential = potential - np.linalg.solve(
            np.eye(size) - kernel @ response, residual)
    else:
        raise AssertionError("Hartree iteration did not converge")
    outside = position[-1] + 10
    vacuum = -0.5 * STIFFNESS * np.sum((outside - position) * (density - 1))
    return {"levels": levels, "density": density, "H": hamiltonian,
            "homo": levels[half - 1], "lumo": levels[half], "vacuum": vacuum}


def join(chain_a, chain_b, bond):
    return solve_hartree(np.concatenate([chain_a[0], chain_b[0]]),
                         np.concatenate([chain_a[1], [bond], chain_b[1]]))


def affinity(slab):
    return slab["vacuum"] - slab["lumo"]


chain_a = make_chain(MID_A, STRONG_A, WEAK_A)
chain_b = make_chain(MID_B, STRONG_B, WEAK_B)
free_a = solve_hartree(*chain_a)
free_b = solve_hartree(*chain_b)
gap_a = free_a["lumo"] - free_a["homo"]
gap_b = free_b["lumo"] - free_b["homo"]
chi_a, chi_b = affinity(free_a), affinity(free_b)
anderson_model = chi_a - chi_b


def junction_offset(junction):
    """Staggered junction: top filled level is in A, lowest empty in B."""
    return junction["lumo"] - junction["homo"] - gap_a


def interface_step(junction, reference_a, reference_b):
    """First moment of the charge rearrangement between slab centres."""
    reference = np.concatenate([reference_a["density"],
                                reference_b["density"]])
    change = junction["density"] - reference
    position = np.arange(2 * SITES) - (SITES - 0.5)
    window = slice(SITES // 2, SITES + SITES // 2)
    assert abs(np.sum(change[window])) < 1e-5   # interface is neutral
    transferred = np.sum(change[SITES:SITES + SITES // 2])
    return STIFFNESS * np.sum(position[window] * change[window]), transferred


model_rows = []
for bond in (0.0, 0.6, 1.2):
    junction = join(chain_a, chain_b, bond)
    step, transferred = interface_step(junction, free_a, free_b)
    offset = junction_offset(junction)
    # A few meV allow for the changed confinement in slabs of finite length.
    assert abs(offset - (anderson_model + step)) < 0.006
    half_a = np.linalg.eigvalsh(junction["H"][:SITES, :SITES])
    half_b = np.linalg.eigvalsh(junction["H"][SITES:, SITES:])
    conduction = half_b[CELLS] - half_a[CELLS]
    valence = half_b[CELLS - 1] - half_a[CELLS - 1]
    valence_rule = chi_a + gap_a - chi_b - gap_b + step
    assert abs(conduction - (anderson_model + step)) < 0.008
    assert abs(valence - valence_rule) < 0.008
    model_rows.append((bond, transferred, step, offset, valence))

assert abs(model_rows[0][2]) < 1e-5            # no bond: Anderson's rule
assert model_rows[1][2] > 0.03                 # bonding moves electrons to B
assert model_rows[2][2] - model_rows[1][2] > 0.03   # bond strength matters

# Treating the remote surface alters its affinity, not the buried offset.
treated_b = make_chain(MID_B, STRONG_B, WEAK_B, SURFACE_SHIFT, SURFACE_SHIFT)
free_treated_b = solve_hartree(*treated_b)
chi_treated_b = affinity(free_treated_b)
outer_treated_b = make_chain(MID_B, STRONG_B, WEAK_B, 0.0, SURFACE_SHIFT)
outer_junction = join(chain_a, outer_treated_b, 0.6)
outer_offset = junction_offset(outer_junction)
assert abs(chi_treated_b - chi_b) > 0.1
assert abs(outer_offset - model_rows[1][3]) < 0.003

# Unbonded treated surfaces obey Anderson's rule with the treated affinity.
unbonded = join(chain_a, treated_b, 0.0)
unbonded_offset = junction_offset(unbonded)
unbonded_step, _ = interface_step(unbonded, free_a, free_treated_b)
assert abs(unbonded_step) < 1e-5
assert abs(unbonded_offset - (chi_a - chi_treated_b)) < 1e-5

# ---------- GaAs (A) / ZnSe (B): rough typical inputs ----------
T = 300.0
kT = const.k * T / e
chi_gaas, gap_gaas = 4.07, 1.42
chi_znse, gap_znse = 4.09, 2.70
lattice_gaas, lattice_znse = 0.5653, 0.5668
electrons_per_cell, eps_interface = 0.20, 10.0
cell_area = lattice_gaas**2 / 2
plane_distance = lattice_gaas / 4
sheet_density = electrons_per_cell / cell_area       # nm^-2


def sheet_step(relative_permittivity):
    return (E_OVER_EPS0 * sheet_density * plane_distance
            / relative_permittivity)


D = sheet_step(eps_interface)
# Integrate Poisson's equation for smeared sheets of two different widths.
x = np.linspace(-1.0, 1.0, 20001)
for width in (0.02, 0.08):
    def sheet(center):
        return (np.exp(-(x - center)**2 / (2 * width**2))
                / (width * np.sqrt(2 * np.pi)))
    excess = sheet_density * (sheet(plane_distance / 2)
                              - sheet(-plane_distance / 2))
    slope = -E_OVER_EPS0 / eps_interface * cumulative_trapezoid(
        excess, x, initial=0)
    energy = cumulative_trapezoid(slope, x, initial=0)
    assert abs(energy[-1] - energy[0] - D) < 1e-5

dEc_anderson = chi_gaas - chi_znse
dEv_anderson = chi_gaas + gap_gaas - chi_znse - gap_znse
dEc, dEv = dEc_anderson + D, dEv_anderson + D
dEc_reverse, dEv_reverse = dEc_anderson - D, dEv_anderson - D
assert dEc_anderson < 0 and dEv_anderson < 0   # staggered
assert dEc > 0 and dEv < 0                     # straddling
boltzmann = np.exp(-dEc / kT)

# ---------- Sizes of neglected effects ----------
affinity_error = 0.10                          # rough, for each material
combined_affinity_error = np.hypot(affinity_error, affinity_error)
strain = (lattice_gaas - lattice_znse) / lattice_znse
elastic_ratio = 0.6                            # rough C12/C11 of ZnSe
conduction_deformation, shear_deformation = -4.0, -1.2    # rough, eV
strain_conduction = conduction_deformation * 2 * strain * (1 - elastic_ratio)
strain_valence = abs(shear_deformation * strain * (1 + 2 * elastic_ratio))
gap_slope, warming = -0.45e-3, 50.0            # rough, eV/K and K
gap_drift = gap_slope * warming

doping_cm3, bending, eps_znse = 1e17, 0.50, 9.0
doping = doping_cm3 * 1e6
depletion_width = np.sqrt(2 * eps_znse * eps0 * bending / (e * doping))
depletion_field = e * doping * depletion_width / (eps_znse * eps0)
integrated_bending = quad(
    lambda s: e * doping * (depletion_width - s) / (eps_znse * eps0),
    0, depletion_width)[0]
assert abs(integrated_bending - bending) < 1e-8
bending_across_dipole = depletion_field * plane_distance * 1e-9

# Thermally assisted tunnelling through the nearly triangular barrier tip.
mass_znse = 0.16
field_nm = depletion_field * 1e-9
wave_factor = np.sqrt(2 * mass_znse * const.m_e * e) / const.hbar * 1e-9
best_depth = (field_nm / (2 * wave_factor * kT))**2
tunnel_gain = np.exp(best_depth / (3 * kT))


def numerical_exponent(depth):
    action = quad(lambda s: np.sqrt(max(depth - field_nm * s, 0.0)),
                  0, depth / field_nm)[0]
    return (dEc - depth) / kT + 2 * wave_factor * action


minimum = minimize_scalar(numerical_exponent, bounds=(1e-5, dEc),
                          method="bounded", options={"xatol": 1e-9})
assert abs(minimum.fun - (dEc / kT - best_depth / (3 * kT))) < 1e-4
assert best_depth < 0.2 * bending              # tip is nearly triangular

# Fermi statistics for the same electron density in neutral bulk GaAs.
mass_gaas = 0.067
Nc = 2 * (mass_gaas * const.m_e * const.k * T
          / (2 * np.pi * const.hbar**2))**1.5


def occupation_ratio(eta):
    # The substitution energy/kT = s^2 removes the square-root endpoint.
    return 4 / np.sqrt(np.pi) * quad(
        lambda s: s**2 / (np.exp(s**2 - eta) + 1), 0, 8)[0]


eta_fermi = brentq(lambda eta: occupation_ratio(eta) - doping / Nc, -8, 5)
fermi_correction = kT * (eta_fermi - np.log(doping / Nc))
dipole_field = D / plane_distance * 10         # MV/cm
assert D < gap_gaas                           # dipole step is smaller than the GaAs gap

# ---------- Printed results ----------
print("MODEL: two chains, self-consistent Hartree")
print(f"Plane spacing {SPACING:.2f} nm; area per chain {AREA:.2f} nm^2")
print(f"A: midgap {MID_A:.1f}, hoppings {STRONG_A:.1f}, {WEAK_A:.1f} eV")
print(f"B: midgap {MID_B:.1f}, hoppings {STRONG_B:.1f}, {WEAK_B:.1f} eV")
print(f"Atomic planes in each slab: {SITES}")
print(f"Affinities A, B: {chi_a:.3f}, {chi_b:.3f} eV")
print(f"Gaps A, B: {gap_a:.3f}, {gap_b:.3f} eV")
print(f"Anderson conduction offset: {anderson_model:.3f} eV")
for bond, transferred, step, offset, valence in model_rows:
    print(f"Bond {bond:.1f} eV: electrons moved to B {transferred:.5f}")
    print(f"  D {step:.3f} eV; Anderson + D {anderson_model + step:.3f} eV")
    print(f"  offsets from levels: dEc {offset:.3f}, dEv {valence:.3f} eV")
print(f"End-atom shift on treated B surface: {SURFACE_SHIFT:.1f} eV")
print(f"Affinity of treated B surface: {chi_treated_b:.3f} eV")
print(f"Anderson with treated affinity: {chi_a - chi_treated_b:.3f} eV")
print(f"Unbonded treated pair, dEc from levels: {unbonded_offset:.3f} eV")
print(f"Bond 0.6 eV, outer B surface treated: dEc {outer_offset:.3f} eV")
print("EXAMPLE: GaAs (A) / ZnSe (B), rough typical inputs")
print(f"Temperature {T:.0f} K; kT {kT:.5f} eV")
print(f"GaAs: affinity {chi_gaas:.2f} eV, gap {gap_gaas:.2f} eV")
print(f"ZnSe: affinity {chi_znse:.2f} eV, gap {gap_znse:.2f} eV")
print(f"Lattice constants: {lattice_gaas:.4f}, {lattice_znse:.4f} nm")
print(f"Interface cell {cell_area:.4f} nm^2; distance {plane_distance:.4f} nm")
print(f"Electrons moved per cell {electrons_per_cell:.2f}; "
      f"eps_r {eps_interface:.0f}")
print(f"Sheet charge magnitude: {sheet_density * e * 1e20:.1f} uC/cm^2")
print(f"Dipole step D: {D:.3f} eV = {D * e * 1e20:.2f}e-20 J")
print(f"Anderson: dEc {dEc_anderson:.3f}, dEv {dEv_anderson:.3f} eV")
print(f"With +D: dEc {dEc:.3f}, dEv {dEv:.3f} eV")
print(f"With -D: dEc {dEc_reverse:.3f}, dEv {dEv_reverse:.3f} eV")
print(f"Boltzmann factor for +D barrier from GaAs edge at interface: {boltzmann:.2e}")
print("NEGLECTED EFFECTS AND INPUT UNCERTAINTY")
print(f"D for eps_r 6 and 13: {sheet_step(6):.3f}, {sheet_step(13):.3f} eV")
print(f"Affinity error: each {affinity_error:.2f}, "
      f"combined {combined_affinity_error:.2f} eV")
print(f"ZnSe in-plane strain: {100 * strain:.2f} percent")
print(f"Strain shifts: Ec {1000 * strain_conduction:.0f}, "
      f"Ev shear {1000 * strain_valence:.0f} meV")
print(f"One gap, {warming:.0f} K warmer: {1000 * gap_drift:.0f} meV")
print(f"Doping {doping_cm3:.0e} cm^-3; ZnSe bending under applied bias {bending:.2f} eV")
print(f"Depletion: width {depletion_width * 1e9:.0f} nm, "
      f"field {depletion_field * 1e-8:.2f} MV/cm")
print(f"Doping bending across dipole: {1000 * bending_across_dipole:.1f} meV")
print(f"Tunnelling at most favourable energy only: depth below tip {1000 * best_depth:.0f} meV, "
      f"gain {tunnel_gain:.2f}")
print(f"Neutral bulk GaAs n/Nc {doping / Nc:.2f}; "
      f"Fermi correction {1000 * fermi_correction:.1f} meV")
print(f"Field inside dipole: {dipole_field:.1f} MV/cm")
print(f"D / GaAs gap: {D / gap_gaas:.2f}")
print("success")
```

It prints:

```
MODEL: two chains, self-consistent Hartree
Plane spacing 0.15 nm; area per chain 0.16 nm^2
A: midgap -5.0, hoppings 2.4, 1.4 eV
B: midgap -5.8, hoppings 2.0, 1.0 eV
Atomic planes in each slab: 100
Affinities A, B: 3.994, 4.796 eV
Gaps A, B: 2.012, 2.007 eV
Anderson conduction offset: -0.802 eV
Bond 0.0 eV: electrons moved to B -0.00000
  D -0.000 eV; Anderson + D -0.802 eV
  offsets from levels: dEc -0.802, dEv -0.798 eV
Bond 0.6 eV: electrons moved to B 0.00810
  D 0.215 eV; Anderson + D -0.588 eV
  offsets from levels: dEc -0.588, dEv -0.583 eV
Bond 1.2 eV: electrons moved to B 0.01811
  D 0.479 eV; Anderson + D -0.323 eV
  offsets from levels: dEc -0.324, dEv -0.319 eV
End-atom shift on treated B surface: 0.6 eV
Affinity of treated B surface: 4.261 eV
Anderson with treated affinity: -0.267 eV
Unbonded treated pair, dEc from levels: -0.267 eV
Bond 0.6 eV, outer B surface treated: dEc -0.588 eV
EXAMPLE: GaAs (A) / ZnSe (B), rough typical inputs
Temperature 300 K; kT 0.02585 eV
GaAs: affinity 4.07 eV, gap 1.42 eV
ZnSe: affinity 4.09 eV, gap 2.70 eV
Lattice constants: 0.5653, 0.5668 nm
Interface cell 0.1598 nm^2; distance 0.1413 nm
Electrons moved per cell 0.20; eps_r 10
Sheet charge magnitude: 20.1 uC/cm^2
Dipole step D: 0.320 eV = 5.13e-20 J
Anderson: dEc -0.020, dEv -1.300 eV
With +D: dEc 0.300, dEv -0.980 eV
With -D: dEc -0.340, dEv -1.620 eV
Boltzmann factor for +D barrier from GaAs edge at interface: 9.09e-06
NEGLECTED EFFECTS AND INPUT UNCERTAINTY
D for eps_r 6 and 13: 0.533, 0.246 eV
Affinity error: each 0.10, combined 0.14 eV
ZnSe in-plane strain: -0.26 percent
Strain shifts: Ec 8, Ev shear 7 meV
One gap, 50 K warmer: -22 meV
Doping 1e+17 cm^-3; ZnSe bending under applied bias 0.50 eV
Depletion: width 71 nm, field 0.14 MV/cm
Doping bending across dipole: 2.0 meV
Tunnelling at most favourable energy only: depth below tip 18 meV, gain 1.26
Neutral bulk GaAs n/Nc 0.23; Fermi correction 2.1 meV
Field inside dipole: 22.6 MV/cm
D / GaAs gap: 0.23
success
```
